**Slow-ramp switching threshold of a perpendicular macrospin**

The program tests the threshold $a_c=\sqrt{1-s^2}\,(s-h)$ with $s=(h+\sqrt{h^2+8})/4$, where $h=H_x/H_K$ is the longitudinal field and $a=H_{DL}/H_K$ the damping-like field, both relative to the anisotropy field. It asserts that this form agrees with direct maximization of the balance torque and with equilibria followed in the full vector equation of motion. It also asserts the small-field coefficients, the growth rates of small displacements, and the field at which equilibria outside the plane appear. Time integration asserts that the up state holds just below the threshold and reverses just above it, and that 200 random starts at $1.02\,a_c$ reach the same down state for two values of the damping. At $h=0.2$ the output gives $a_c=0.36396$, against 0.35858 from the linear formula, an error of $-1.48$ percent. For rough tungsten/CoFeB/MgO parameters the threshold current density is 82.9 MA/cm². The output also sizes thermal switching, sudden turn-on, a field-like torque, Joule heating and the energy of a domain wall. The first two, and one sign of the third, shift the threshold or the loss of stability by about 20 percent.

## Numerical verification

```python
"""Quasistatic spin-orbit-torque threshold of a perpendicular macrospin.

Result under test: with h = H_x/H_K and a = H_DL/H_K, the up state vanishes at
    a_c = sqrt(1-s^2)*(s-h),  s = (h+sqrt(h^2+8))/4,
whose small-field form is 1/2 - h/sqrt(2).
m = (x,y,z) is the unit magnetization, z the easy axis, x the current axis and
+y the spin polarization. Fields are in units of H_K, time in 1/(gamma*B_K).
theta is the angle from +z towards +x; alpha is the Gilbert damping.
r is the ratio of field-like to damping-like field (zero in the main model).
"""
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf, exp1

H = 0.2
ALPHA = 0.03
rng = np.random.default_rng(7)


def fold(h):
    """Derived threshold and the angle at which the up state vanishes."""
    s = (h + math.sqrt(h*h + 8))/4
    return math.sqrt(1 - s*s)*(s - h), math.asin(s)


def balance(theta, h=H):
    return math.cos(theta)*(math.sin(theta) - h)


def llg(m, a, h=H, r=0.0, alpha=ALPHA, noise=(0.0, 0.0, 0.0)):
    """Full vector Landau-Lifshitz-Gilbert rate, for numbers or arrays."""
    x, y, z = m
    bx = h + a*z + noise[0]
    by = r*a + noise[1]
    bz = z - a*x + noise[2]
    cx, cy, cz = y*bz - z*by, z*bx - x*bz, x*by - y*bx
    n = 1 + alpha*alpha
    return (-(cx + alpha*(y*cz - z*cy))/n,
            -(cy + alpha*(z*cx - x*cz))/n,
            -(cz + alpha*(x*cy - y*cx))/n)


def evolve(m, a, duration, alpha=ALPHA, sigma2=0.0, dt=0.1):
    """Heun integration; also returns the late-time mean of y^2."""
    m = np.array(m, float)
    steps = int(round(duration/dt))
    total, count = np.zeros(m.shape[1]), 0
    noise = (0.0, 0.0, 0.0)
    for k in range(steps):
        if sigma2 > 0:
            noise = rng.standard_normal(m.shape)*math.sqrt(sigma2/dt)
        k1 = np.array(llg(m, a, alpha=alpha, noise=noise))
        k2 = np.array(llg(m + dt*k1, a, alpha=alpha, noise=noise))
        m = m + 0.5*dt*(k1 + k2)
        m /= np.sqrt((m*m).sum(axis=0))
        if k > steps//2 and k % 20 == 0:
            total += m[1]**2
            count += 1
    return m, total/max(count, 1)


def coplanar(theta):
    theta = np.atleast_1d(np.asarray(theta, float))
    return np.array([np.sin(theta), 0*theta, np.cos(theta)])


def angle_rates(q, a, h, r):
    """Rates of theta and of the latitude towards +y."""
    st, ct = math.sin(q[0]), math.cos(q[0])
    sl, cl = math.sin(q[1]), math.cos(q[1])
    dx, dy, dz = llg((st*cl, sl, ct*cl), a, h, r)
    return np.array([(dx*ct - dz*st)/cl, -dx*st*sl + dy*cl - dz*ct*sl])


def jacobian(q, a, h, r, eps=1e-5):
    columns = []
    for shift in (np.array([eps, 0.0]), np.array([0.0, eps])):
        columns.append((angle_rates(q + shift, a, h, r)
                        - angle_rates(q - shift, a, h, r))/(2*eps))
    return np.array(columns).T


def follow_branch(h, r, da=2e-4):
    """Raise a in small steps until the up equilibrium is lost."""
    q, a = np.array([math.asin(h), 0.0]), 0.0
    while a < 0.8:
        a += da
        trial, converged = q.copy(), False
        for _ in range(40):
            step = np.linalg.solve(jacobian(trial, a, h, r),
                                   angle_rates(trial, a, h, r))
            trial = trial - step
            if np.max(np.abs(trial - q)) > 0.3:
                break
            if np.max(np.abs(step)) < 1e-9:
                converged = True
                break
        if not converged or np.max(np.abs(trial - q)) > 0.1:
            return a, "equilibrium vanishes"
        growth = np.linalg.eigvals(jacobian(trial, a, h, r))
        if np.max(growth.real) > 0:
            oscillates = np.max(np.abs(growth.imag)) > 1e-6
            return a, ("growing oscillation" if oscillates
                       else "equilibrium vanishes")
        q = trial
    raise RuntimeError("no loss of stability found")


# Closed forms against direct maximization of the balance torque
for h in (0.05, 0.2, 0.6):
    best = minimize_scalar(lambda t: -balance(t, h), bounds=(0, math.pi/2),
                           method="bounded", options={"xatol": 1e-10})
    squared = (8 + 20*h*h - h**4 - h*(8 + h*h)**1.5)/32
    assert abs(-best.fun - fold(h)[0]) < 1e-9
    assert abs(-best.fun - math.sqrt(squared)) < 1e-9

u = sp.symbols("u", positive=True)
closed = sp.sqrt((8 + 20*u**2 - u**4 - u*(8 + u**2)**sp.Rational(3, 2))/32)
coefficients = [float((sp.diff(closed, u, n)/sp.factorial(n)).subs(u, 0))
                for n in range(3)]
assert np.allclose(coefficients, [0.5, -1/math.sqrt(2), 0.125], atol=1e-12)

a_c, theta_c = fold(H)
a_reverse, theta_reverse = fold(-H)
linear = 0.5 - H/math.sqrt(2)
quadratic = linear + H*H/8

# Equilibria of the full vector equation, for both signs of the field
a_traced, ending = follow_branch(H, 0.0)
a_traced_reverse, _ = follow_branch(-H, 0.0)
assert abs(a_traced - a_c) < 5e-4 and ending == "equilibrium vanishes"
assert abs(a_traced_reverse - a_reverse) < 5e-4

# Growth rates: numerical Jacobian against the stiffness formula
a_test = 0.3
th = brentq(lambda t: balance(t) - a_test, math.asin(H), theta_c)
k_theta = math.cos(2*th) + H*math.sin(th)
k_y = math.cos(th)**2 + H*math.sin(th)
predicted = np.roots([1 + ALPHA**2, ALPHA*(k_theta + k_y), k_theta*k_y])
measured = np.linalg.eigvals(jacobian(np.array([th, 0.0]), a_test, H, 0.0))
assert np.allclose(np.sort_complex(predicted), np.sort_complex(measured),
                   atol=1e-7)

# Onset of off-plane equilibria: a coplanar source loses its y stiffness there
a_off = math.sqrt((H*H + math.sqrt(H**4 + 4*H*H))/2)
source = brentq(lambda t: balance(t) - a_off,
                math.pi + theta_reverse, 1.5*math.pi)
assert abs(math.cos(source)**2 + H*math.sin(source)) < 1e-9

# Hold just below the fold, at the linear estimate, and just above the fold
held_a = np.array([0.998*a_c, linear, 1.002*a_c])
held_theta = [brentq(lambda t, a=a: balance(t) - a, math.asin(H), theta_c)
              for a in held_a[:2]] + [theta_c]
start = coplanar(held_theta)
start[1] += 1e-3
start /= np.sqrt((start**2).sum(axis=0))
held, _ = evolve(start, held_a, 800)
assert held[2, 0] > 0 and held[2, 1] > 0 and held[2, 2] < 0
released, _ = evolve(held[:, 2:], 0.0, 500)
assert np.allclose(released[:, 0], [H, 0, -math.sqrt(1 - H*H)], atol=1e-3)

# Just above threshold, arbitrary starts must reach the one down state
a_above = 1.02*a_c
sink = brentq(lambda t: balance(t) - a_above,
              math.pi - math.asin(H), math.pi + theta_reverse)
random_start = rng.standard_normal((3, 200))
random_start /= np.sqrt((random_start**2).sum(axis=0))
dampings = np.where(np.arange(200) < 100, ALPHA, 0.3)
final, _ = evolve(random_start, a_above, 1000, alpha=dampings)
assert np.max(np.abs(final - coplanar(sink))) < 0.02

# Sudden current from the zero-current equilibrium
step_a = np.arange(0.20, 0.381, 0.002)
stepped, _ = evolve(coplanar(np.full(step_a.size, math.asin(H))), step_a, 800)
step_first = step_a[stepped[2] < 0].min()
step_last_fail = step_a[stepped[2] > 0].max()
assert step_first < a_c and step_last_fail < a_c

# Field-like torque of either sign
ratio = 0.2
fl_plus, fl_plus_kind = follow_branch(H, ratio)
fl_minus, fl_minus_kind = follow_branch(H, -ratio)

# Rough parameters in the regime of a tungsten/CoFeB/MgO memory cell
Ms, thickness, diameter = 1.0e6, 1.0e-9, 40e-9
B_K, spin_hall, temperature, pulse = 0.30, 0.40, 300.0, 10e-9
exchange = 15e-12
strip_width, strip_thickness, resistivity = 50e-9, 4e-9, 1.6e-6
oxide_k, oxide_c = 1.4, 1.6e6
gamma = const.physical_constants["electron gyromag. ratio"][0]
volume = math.pi*diameter**2/4*thickness
kT = const.k*temperature
current_scale = 2*const.e*Ms*thickness*B_K/(const.hbar*spin_hall)
J_exact, J_linear = current_scale*a_c, current_scale*linear

# Sensitivity to H_K at fixed applied field
sensitivity = 1 + H*math.cos(theta_c)/a_c
eps = 1e-4
numeric = (math.log((1 + eps)*fold(H/(1 + eps))[0])
           - math.log((1 - eps)*fold(H/(1 - eps))[0]))/(2*eps)
assert abs(sensitivity - numeric) < 1e-6

# Thermal switching within the pulse, started at each current's equilibrium
energy_ratio = Ms*B_K*volume/kT
thermal_a = np.concatenate(([0.0], np.arange(0.20, 0.361, 0.02)))
thermal_theta = [brentq(lambda t, a=a: balance(t) - a,
                        math.asin(H) - 1e-9, theta_c) for a in thermal_a]
copies = 400
hot, y2 = evolve(coplanar(np.repeat(thermal_theta, copies)),
                 np.repeat(thermal_a, copies), gamma*B_K*pulse,
                 sigma2=2*ALPHA/energy_ratio)
equipartition = y2[:copies].mean()*energy_ratio
assert abs(equipartition - 1) < 0.12  # sampling noise and anharmonicity
probability = (hot[2].reshape(-1, copies) < 0).mean(axis=1)
assert probability[1] < 0.5 < probability[-1]
a_thermal = np.interp(0.5, np.maximum.accumulate(probability), thermal_a)

# Joule heating: long strip on an oxide half-space, two orders of integration
diffusivity = oxide_k/oxide_c
flux = resistivity*J_exact**2*strip_thickness
half = strip_width/2
rise = flux/(math.pi*oxide_k)*half*quad(
    lambda v: exp1((half*v)**2/(4*diffusivity*pulse)), 0, 1)[0]
rise_time = flux/(oxide_c*math.sqrt(math.pi*diffusivity))*math.sqrt(pulse)*quad(
    lambda v: 2*erf(half/(v*math.sqrt(4*diffusivity*pulse))), 1e-12, 1)[0]
assert abs(rise/rise_time - 1) < 1e-5

coherent = 0.5*Ms*B_K*volume
wall = 4*math.sqrt(exchange*0.5*Ms*B_K)*diameter*thickness


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("h = H_x/H_K", H, digits=2)
show("s = sin(theta) at fold", math.sin(theta_c), digits=5)
show("theta at fold", math.degrees(theta_c), "deg", 2)
show("exact threshold a_c", a_c, digits=6)
show("threshold by following equilibria", a_traced)
show("linear estimate", linear, digits=6)
show("quadratic estimate", quadratic, digits=6)
for h in (0.1, 0.2, 0.3, 0.4):
    err = 100*((0.5 - h/math.sqrt(2))/fold(h)[0] - 1)
    show(f"linear error at h={h}", err, "%", 2)
show("quadratic error at h=0.2", 100*(quadratic/a_c - 1), "%", 3)
show("threshold for opposite current sign", a_reverse)
show("off-plane equilibria start at a", a_off)
show("M_s (rough)", Ms/1e3, "kA/m", 0)
show("magnet thickness", thickness*1e9, "nm", 1)
show("dot diameter", diameter*1e9, "nm", 0)
show("mu0 H_K (rough)", B_K*1e3, "mT", 0)
show("mu0 H_x", H*B_K*1e3, "mT", 0)
show("spin Hall angle magnitude (rough)", spin_hall, digits=2)
show("damping alpha (rough)", ALPHA, digits=2)
show("mu0 H_DL at threshold", a_c*B_K*1e3, "mT", 2)
show("exact threshold current density", J_exact/1e10, "MA/cm2", 2)
show("linear threshold current density", J_linear/1e10, "MA/cm2", 2)
show("d ln J / d ln H_K at fixed H_x", sensitivity, digits=3)
show("H_K change matching linear error",
     100*(1 - linear/a_c)/sensitivity, "%", 2)
show("temperature", temperature, "K", 0)
show("pulse length", pulse*1e9, "ns", 0)
show("zero-field coherent barrier / kT", coherent/kT, digits=1)
show("equipartition ratio (ideal 1)", equipartition, digits=2)
show("thermal 50% switching a, 10 ns", a_thermal, digits=2)
show("thermal shift of threshold", 100*(a_thermal/a_c - 1), "%", 0)
show("sudden current: lowest a that switches", step_first, digits=3)
show("sudden current: highest a below a_c that fails", step_last_fail, digits=3)
show("field-like ratio tested (+ and -)", ratio, digits=1)
show("a at stability loss, ratio +", fl_plus, digits=3)
print("  kind, ratio +:", fl_plus_kind)
show("a at stability loss, ratio -", fl_minus, digits=3)
print("  kind, ratio -:", fl_minus_kind)
show("strip width", strip_width*1e9, "nm", 0)
show("strip thickness", strip_thickness*1e9, "nm", 0)
show("strip resistivity (rough)", resistivity*1e8, "uOhm cm", 0)
show("oxide heat conductivity (rough)", oxide_k, "W/(m K)", 1)
show("oxide heat capacity (rough)", oxide_c/1e6, "MJ/(m3 K)", 1)
show("strip-centre heating after pulse", rise, "K", 0)
show("exchange stiffness (rough)", exchange*1e12, "pJ/m", 0)
show("coherent barrier", coherent/const.e, "eV", 2)
show("domain-wall energy across dot", wall/const.e, "eV", 2)
print("no test failed")
```

Output:

```
h = H_x/H_K: 0.20
s = sin(theta) at fold: 0.75887
theta at fold: 49.36 deg
exact threshold a_c: 0.363960
threshold by following equilibria: 0.3640
linear estimate: 0.358579
quadratic estimate: 0.363579
linear error at h=0.1: -0.30 %
linear error at h=0.2: -1.48 %
linear error at h=0.3: -4.19 %
linear error at h=0.4: -9.70 %
quadratic error at h=0.2: -0.105 %
threshold for opposite current sign: 0.6461
off-plane equilibria start at a: 0.4701
M_s (rough): 1000 kA/m
magnet thickness: 1.0 nm
dot diameter: 40 nm
mu0 H_K (rough): 300 mT
mu0 H_x: 60 mT
spin Hall angle magnitude (rough): 0.40
damping alpha (rough): 0.03
mu0 H_DL at threshold: 109.19 mT
exact threshold current density: 82.94 MA/cm2
linear threshold current density: 81.72 MA/cm2
d ln J / d ln H_K at fixed H_x: 1.358
H_K change matching linear error: 1.09 %
temperature: 300 K
pulse length: 10 ns
zero-field coherent barrier / kT: 45.5
equipartition ratio (ideal 1): 0.99
thermal 50% switching a, 10 ns: 0.29
thermal shift of threshold: -21 %
sudden current: lowest a that switches: 0.292
sudden current: highest a below a_c that fails: 0.290
field-like ratio tested (+ and -): 0.2
a at stability loss, ratio +: 0.286
  kind, ratio +: growing oscillation
a at stability loss, ratio -: 0.363
  kind, ratio -: equilibrium vanishes
strip width: 50 nm
strip thickness: 4 nm
strip resistivity (rough): 160 uOhm cm
oxide heat conductivity (rough): 1.4 W/(m K)
oxide heat capacity (rough): 1.6 MJ/(m3 K)
strip-centre heating after pulse: 136 K
exchange stiffness (rough): 15 pJ/m
coherent barrier: 1.18 eV
domain-wall energy across dot: 1.50 eV
no test failed
```
